# Digamma magnetoconductance from Cooperon Landau levels and the factor minus one half: verification in Python

```python
# Hikami-Larkin-Nagaoka magnetoconductance of a diffusive film (Gaussian units).
# Result under test (diffusive limit, B << Btr = hbar c/(4 e D tau)):
#   dsigma(B) = sigma(B)-sigma(0) = G0 [ 3/2 F(Bt/B) - 1/2 F(Bphi/B) ],
#   F(z) = psi(1/2+z) - ln z,  G0 = e^2/(2 pi^2 hbar),  B_i = hbar c/(4 e D tau_i),
#   Bt = Bphi + 4/3 Bso.  No spin-orbit: G0 F(Bphi/B).  Strong spin-orbit: ratio -1/2.
#   Strictly planar impurity spin-orbit scattering: ratio 0.
# D diffusion constant; tau, tau_so, tau_phi elastic, spin-orbit, dephasing times;
# U(k',k) = 1 + i lam sigma.(k x k') impurity amplitude; Gamma = 4x4 spin decay matrix
# of the Cooperon; the spin contraction is C_{ab,ba}.
import numpy as np, mpmath as mp
from scipy import constants as sc
from scipy.special import digamma
from scipy.integrate import quad
from scipy.linalg import logm
from scipy.optimize import brentq, minimize_scalar
mp.mp.dps = 25
pi = np.pi
F = lambda z: digamma(0.5 + z) - np.log(z)
swap_trace = lambda C: np.einsum('abba', C.reshape(2, 2, 2, 2))

# Crossed-diagram prefactor of 1/Q^2 (per spin, in e^2/hbar) from momentum integrals, hbar=m=tau=1, parabolic band
EF = 500.0; vF = np.sqrt(2*EF); Q = 0.03/vF
xg, wg = np.polynomial.legendre.leggauss(600)
u0 = np.arctan(-2*EF); u = u0 + (xg + 1)*(pi/2 - u0)/2
xi = 0.5*np.tan(u); wxi = wg*(pi/2 - u0)/2*0.5/np.cos(u)**2; p = np.sqrt(2*(xi + EF))
for d in (2, 3):
    if d == 2:
        mu = np.cos(2*pi*(np.arange(32) + 0.5)/32); wm = np.full(32, 1/32); nu = np.full_like(p, 1/(2*pi))
    else:
        mu, wm = np.polynomial.legendre.leggauss(16); wm = wm/2; nu = p/(2*pi**2)
    W = (wxi*nu)[:, None]*wm[None, :]
    half = 0.5*Q*p[:, None]*mu[None, :]; xs = xi[:, None] + Q*Q/8
    GR = 1/(-(xs + half) + 0.5j); GA = 1/(-(xs - half) - 0.5j)
    G2 = 1/(xi[:, None]**2 + 0.25)
    Pi0 = np.sum(W*G2); dPi = np.sum(W*(G2 - GR*GA)).real
    box = np.sum(W*(Q*Q/4 - p[:, None]**2)/d*abs(GR)**2*abs(GA)**2)
    pref = box/dPi*Q*Q/(2*pi); Dn = dPi/Pi0/Q**2
    assert abs(Dn/(vF**2/d) - 1) < 1e-2 and abs(pref*pi + 1) < 5e-3
    print(f"d={d}: D/(v^2 tau/d) = {Dn/(vF**2/d):.4f}, pi*prefactor = {pref*pi:.4f}")

# Landau levels: lattice Laplacian with pair flux b = 2eBa^2/(hbar c) per cell
L = 30; b = 2*pi/L; H = np.zeros((L*L, L*L), complex)
for x in range(L):
    for y in range(L):
        i = x*L + y
        H[((x + 1) % L)*L + y, i] -= 1
        H[x*L + (y + 1) % L, i] -= np.exp(1j*b*x)
E = np.linalg.eigvalsh(H + H.conj().T + 4*np.eye(L*L))
for n in range(3):
    target = 2*b*(n + 0.5) - b*b*(2*n*n + 2*n + 1)/8   # quartic lattice term included
    assert np.sum(abs(E - target) < 0.05*b**3*(2*n + 1)**3) == round(b*L*L/(2*pi))
print(f"lattice {L}x{L}: E0/2b = {E[0]/(2*b):.4f}, E1/2b = {E[L]/(2*b):.4f}, states in lowest level = {np.sum(E < 2*b)}")

# Time integral against digamma form and its limits
def F_time(z):
    f = lambda s: (s/24 if s < 1e-8 else (1 - (s/2)/mp.sinh(s/2))/s)*mp.exp(-z*s)
    pts = sorted({0.0, 1.0, 10.0, 100.0, 1/z, 10/z, 80/z})
    return float(mp.quad(f, [q for q in pts if q <= 80/z]))
for z in (1e-3, 0.3, 3.0, 20.0):
    assert abs(F_time(z)/F(z) - 1) < 1e-8
assert abs(F_time(20.0)*24*400 - 1) < 1e-3
assert abs(F_time(1e-3) - (-np.log(1e-3) - np.euler_gamma - 2*np.log(2))) < 6e-3
r_c = 3*(np.sqrt(3) - 1)/4
low = lambda r: 1.5*F_time(20*(1 + 4*r/3)) - 0.5*F_time(20.0)
assert low(r_c - 0.01) > 0 > low(r_c + 0.01)
print(f"F(0.3): time integral = {F_time(0.3):.8f}, digamma = {F(0.3):.8f}")
print(f"gamma + 2 ln 2 = {np.euler_gamma + 2*np.log(2):.4f}; threshold Bso/Bphi = {r_c:.4f}")

# Spin decay matrix by quadrature over scattering directions
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]]); I2 = np.eye(2)
lam = 0.25
U = lambda kp, k: I2 + 1j*lam*np.einsum('...i,iab->...ab', np.cross(k, kp), sig)
ph = 2*pi*np.arange(12)/12; ct, wt = np.polynomial.legendre.leggauss(8); st = np.sqrt(1 - ct**2)
sphere = np.array([[s*np.cos(f), s*np.sin(f), c] for s, c in zip(st, ct) for f in ph])
circle = np.array([[np.cos(f), np.sin(f), 0.0] for f in ph])
singlet = np.array([0, 1, -1, 0])/np.sqrt(2)
def gamma_matrix(k, w):
    a, c = np.broadcast_arrays(k[:, None, :], k[None, :, :])
    rung = np.einsum('p,pkac,pkbd->kabcd', w, U(a, c), U(-a, -c)).reshape(-1, 4, 4)
    self_e = np.einsum('p,pkab,pkbc->kac', w, U(c, a), U(a, c))
    Gk = np.array([np.kron(s, I2) for s in self_e]) - rung
    assert abs(Gk @ singlet).max() < 1e-12            # singlet ungapped at every k
    rate = np.einsum('k,kaa', w, self_e).real/2 - 1   # tau0/tau_so
    return np.einsum('k,kab->ab', w, Gk)/rate, rate
G_iso, rate_iso = gamma_matrix(sphere, np.repeat(wt/24, 12))
G_pl, rate_pl = gamma_matrix(circle, np.full(12, 1/12))
ss = [np.eye(4) + np.kron(s, s) for s in sig]
assert np.allclose(G_iso, sum(ss)/3) and np.allclose(G_pl, ss[2])
assert np.allclose(np.linalg.eigvalsh(G_iso), [0, 4/3, 4/3, 4/3])
assert abs(rate_iso - 2*lam**2/3) < 1e-12 and abs(rate_pl - lam**2/2) < 1e-12
print("Gamma*tau_so isotropic:", np.round(abs(np.linalg.eigvalsh(G_iso)), 4))
print("Gamma*tau_so planar:", np.round(abs(np.linalg.eigvalsh(G_pl)), 4))

# Monte Carlo interference of a path with its reverse (tolerance: 4-5 sigma plus lam^4)
rng = np.random.default_rng(1)
for planar in (False, True):
    def draw():
        k = rng.normal(size=(30000, 3))
        if planar: k[:, 2] = 0
        return k/np.linalg.norm(k, axis=1)[:, None]
    k = draw(); A = np.tile(I2 + 0j, (30000, 1, 1)); R = A.copy()
    t = (1 - lam**2/2)/(1 + lam**2/2) if planar else (1 - 2*lam**2/9)/(1 + 2*lam**2/3)
    for N in range(1, 101):
        kn = draw(); A = U(kn, k) @ A; R = R @ U(-k, -kn); k = kn
        if N in (5, 20, 50, 100):
            ratio = np.sum(R.conj()*A).real/np.sum(abs(A)**2)
            pred = t**N if planar else 1.5*t**N - 0.5
            assert abs(ratio - pred) < 0.02
    print(f"paths lam={lam}, N=100, planar={planar}: ratio = {ratio:.3f}, formula = {pred:.3f}")

# Lattice Cooperon with spin, D=a=1, extrapolated linearly to zero flux per cell
kk = 2*pi*np.arange(800)/800; E0 = (4 - 2*np.cos(kk)[:, None] - 2*np.cos(kk)[None, :]).ravel()
def lattice(q, zphi, zso, G):
    b = 2*pi/q; T = np.roll(np.eye(q), 1, axis=0)
    EB = np.linalg.eigvalsh(np.diag(4 - 2*np.cos(b*np.arange(q))) - T - T.T)
    w, V = np.linalg.eigh(2*b*(zphi*np.eye(4) + zso*G))
    dc = [np.mean(1/(E0 + x)) - np.mean(1/(EB + x)) for x in w]
    return 2*pi*swap_trace(V @ np.diag(dc) @ V.conj().T).real
for zphi, zso in ((0.5, 0.0), (0.1, 0.3), (0.1, 2.0)):
    num = 2*lattice(600, zphi, zso, G_iso) - lattice(300, zphi, zso, G_iso)
    ana = 1.5*F(zphi + 4*zso/3) - 0.5*F(zphi)
    assert abs(num - ana) < 2e-3
    print(f"lattice Bphi/B={zphi}, Bso/B={zso}: {num:.4f} G0, formula {ana:.4f} G0")

# Worked example (v, l, kF from D = v^2 tau/3, which for a < 2l assumes specular film surfaces)
c = sc.c*100; e = sc.e*sc.c*10; hb = sc.hbar*1e7; m = sc.m_e*1e3
D, tau, tso, tphi, a, g = 50.0, 1e-14, 1e-12, 1e-10, 2e-6, 2.0
G0 = e*e/(2*pi**2*hb); G0_uS = G0/(c*c*1e-9)*1e6
assert abs(G0_uS/(1e6*sc.e**2/(2*pi**2*sc.hbar)) - 1) < 1e-7
Bof = lambda t: hb*c/(4*e*D*t)
Bphi, Bso, Btr = Bof(tphi), Bof(tso), Bof(tau); Bt = Bphi + 4*Bso/3
tt = 1/(1/tphi + 4/(3*tso)); v = np.sqrt(3*D/tau); l = v*tau; kF = m*v/hb
Zop = (np.kron(sig[2], I2) - np.kron(I2, sig[2]))/2; I4 = np.eye(4)
wZ = lambda B: g*e*B/(2*m*c)
def dsig(B, G, tp=tphi, zeeman=False):   # diffusive correction in G0 with cutoff 1/tau, explicit sums; non-diffusive terms left out
    M = I4/tp + G
    if B == 0:
        f = lambda y: np.exp(y)*swap_trace(np.linalg.inv(np.exp(y)*I4 + M) - I4/(np.exp(y) + 1/tau)).real
        C = quad(f, np.log(1e2), np.log(1e22), points=[23, 28, 32], limit=200, epsabs=1e-10)[0]/(4*pi*D)
    else:
        if zeeman: M = M + 1j*wZ(B)*Zop
        om = 4*e*B*D/(hb*c); N = 20000; En = om*(np.arange(N) + 0.5)
        S = np.linalg.inv(En[:, None, None]*I4 + M).sum(0) - I4*np.sum(1/(En + 1/tau))
        S = S + (np.log(1 + 1/(tau*om*N))*I4 - logm(I4 + M/(om*N)))/om
        C = e*B/(pi*hb*c)*swap_trace(S).real
    return -e*e*D/(pi*hb)*C/G0
hln = lambda B: 1.5*F(Bt/B) - 0.5*F(Bphi/B)
print(f"D = {D} cm^2/s, a = {a:.1e} cm, g = {g}")
print(f"tau = {tau:.0e} s, tau_so = {tso:.0e} s, tau_phi = {tphi:.0e} s, tau_t = {tt:.4e} s")
print(f"vF = {v:.4e} cm/s, l = {l:.4e} cm, kF l = {kF*l:.1f}")
print(f"L_phi = {np.sqrt(D*tphi):.4e} cm, L_t = {np.sqrt(D*tt):.4e} cm")
print(f"pi^2 D tau_t/a^2 = {pi**2*D*tt/a**2:.1f}; Drude sheet conductance = {2*kF*kF*a*l/3:.4e} G0")
print(f"G0 = {G0:.5e} cm/s = {G0_uS:.4f} uS")
print(f"Bphi = {Bphi:.4f} G, Bso = {Bso:.2f} G, Bt = {Bt:.2f} G, Btr = {Btr:.0f} G")
z_so, z_no, z_pl = dsig(0, G_iso/tso), dsig(0, 0*I4), dsig(0, G_pl/tso)
assert abs(z_no + np.log(tphi/tau)) < 1e-6
assert abs(z_so + 1.5*np.log(tt/tau) - 0.5*np.log(tphi/tau)) < 1e-6
print(f"B=0 correction: no SO = {z_no:.4f} G0, with SO = {z_so:.4f} G0")
print(f"  triplet part = {-1.5*np.log(tt/tau):.4f} G0, singlet part = {0.5*np.log(tphi/tau):.4f} G0")
h = 1e-2
al = -(dsig(0, G_iso/tso, tphi*np.exp(h)) - dsig(0, G_iso/tso, tphi*np.exp(-h)))/(2*h)
assert abs(al - (1.5*Bphi/Bt - 0.5)) < 1e-5
print(f"-dsigma/dln(tau_phi) at B=0 = {al:.4f} G0")
for B in (1.0, 10.0, 100.0, 1000.0, 3000.0):
    s = dsig(B, G_iso/tso)
    assert abs(s - z_so - (hln(B) - F(Btr/B))) < 1e-6
    assert abs(dsig(B, 0*I4) - z_no - (F(Bphi/B) - F(Btr/B))) < 1e-6
    dz = dsig(B, G_iso/tso, zeeman=True) - s
    assert abs(dz) < 1e-3
    print(f"B={B:.0f} G: F_phi={F(Bphi/B):.5f} F_t={F(Bt/B):.6f} dsigma={hln(B):.5f} G0 ratio={hln(B)/F(Bphi/B):.4f}")
    print(f"   cutoff term = {F(Btr/B):.1e} G0, Zeeman shift = {dz:.1e} G0")
den = dsig(10.0, 0*I4) - z_no
r_iso = (dsig(10.0, G_iso/tso) - z_so)/den; r_pl = (dsig(10.0, G_pl/tso) - z_pl)/den
assert abs(r_iso + 0.5) < 1e-3 and abs(r_pl) < 1e-3
print(f"explicit sums at 10 G: ratio isotropic = {r_iso:.5f}, planar = {r_pl:.5f}")
curv = 1.5*(Bphi/Bt)**2 - 0.5
assert abs((dsig(0.3, G_iso/tso) - z_so)/((0.3/Bphi)**2/24)/curv - 1) < 1e-2
print(f"low-field coefficient = {curv:.5f}")
extra = np.linalg.eigvals(G_iso/tso + 1j*wZ(100.0)*Zop).real.min()
assert abs(extra/(wZ(100.0)**2*0.75*tso) - 1) < 1e-3
print(f"Zeeman at 100 G: omega_Z = {wZ(100.0):.4e} 1/s, added singlet rate*tau_phi = {extra*tphi:.2e}")
Bmin = np.exp(minimize_scalar(lambda y: hln(np.exp(y)), bounds=(3, 9), method='bounded', options={'xatol': 1e-9}).x)
sm = [dsig(Bmin*f, G_iso/tso) for f in (0.9, 1.0, 1.1)]
assert sm[1] < sm[0] and sm[1] < sm[2]
Bz = brentq(hln, Bmin, 1e6)
print(f"minimum of the formula at B = {Bmin:.0f} G (B/Bso = {Bmin/Bso:.3f}), depth = {hln(Bmin):.4f} G0 = {hln(Bmin)*G0_uS:.2f} uS")
print(f"zero crossing of the formula at B = {Bz:.0f} G (B/Btr = {Bz/Btr:.2f})")
for B in (50.0, 3000.0):
    print(f"slope dsigma/dlnB at {B:.0f} G = {(hln(B*np.exp(h)) - hln(B*np.exp(-h)))/(2*h):.4f} G0")
big = 1.5*F_time(1e-3*(1 + 4/3)) - 0.5*F_time(1e-3) - 1.5*F_time(2e-3*(1 + 4/3)) + 0.5*F_time(2e-3)
assert abs(big/np.log(2) - 1) < 0.03
print(f"slope for Bso=Bphi, B = 500 to 1000 Bso: {big/np.log(2):.3f} G0")
print("ALL CHECKS PASSED")
```

Output:

```
d=2: D/(v^2 tau/d) = 0.9996, pi*prefactor = -1.0002
d=3: D/(v^2 tau/d) = 0.9995, pi*prefactor = -1.0002
lattice 30x30: E0/2b = 0.4870, E1/2b = 1.4355, states in lowest level = 30
F(0.3): time integral = 0.23896424, digamma = 0.23896424
gamma + 2 ln 2 = 1.9635; threshold Bso/Bphi = 0.5490
Gamma*tau_so isotropic: [0.     1.3333 1.3333 1.3333]
Gamma*tau_so planar: [0. 0. 2. 2.]
paths lam=0.25, N=100, planar=False: ratio = -0.494, formula = -0.494
paths lam=0.25, N=100, planar=True: ratio = 0.003, formula = 0.002
lattice Bphi/B=0.5, Bso/B=0.0: 0.1159 G0, formula 0.1159 G0
lattice Bphi/B=0.1, Bso/B=0.3: -0.2071 G0, formula -0.2071 G0
lattice Bphi/B=0.1, Bso/B=2.0: -0.3730 G0, formula -0.3730 G0
D = 50.0 cm^2/s, a = 2.0e-06 cm, g = 2.0
tau = 1e-14 s, tau_so = 1e-12 s, tau_phi = 1e-10 s, tau_t = 7.4442e-13 s
vF = 1.2247e+08 cm/s, l = 1.2247e-06 cm, kF l = 129.6
L_phi = 7.0711e-05 cm, L_t = 6.1009e-06 cm
pi^2 D tau_t/a^2 = 91.8; Drude sheet conductance = 1.8277e+04 G0
G0 = 1.10830e+07 cm/s = 12.3315 uS
Bphi = 3.2911 G, Bso = 329.11 G, Bt = 442.10 G, Btr = 32911 G
B=0 correction: no SO = -9.2103 G0, with SO = -1.8599 G0
  triplet part = -6.4650 G0, singlet part = 4.6052 G0
-dsigma/dln(tau_phi) at B=0 = -0.4888 G0
B=1 G: F_phi=0.00379 F_t=0.000000 dsigma=-0.00189 G0 ratio=-0.4999
   cutoff term = 3.8e-11 G0, Zeeman shift = -1.1e-08 G0
B=10 G: F_phi=0.21148 F_t=0.000021 dsigma=-0.10571 G0 ratio=-0.4998
   cutoff term = 3.8e-09 G0, Zeeman shift = -7.6e-07 G0
B=100 G: F_phi=1.60429 F_t=0.002113 dsigma=-0.79897 G0 ratio=-0.4980
   cutoff term = 3.8e-07 G0, Zeeman shift = -1.2e-05 G0
B=1000 G: F_phi=3.76919 F_t=0.139510 dsigma=-1.67533 G0 ratio=-0.4445
   cutoff term = 3.8e-05 G0, Zeeman shift = -3.4e-05 G0
B=3000 G: F_phi=4.85705 F_t=0.536051 dsigma=-1.62445 G0 ratio=-0.3345
   cutoff term = 3.5e-04 G0, Zeeman shift = -2.4e-05 G0
explicit sums at 10 G: ratio isotropic = -0.49985, planar = 0.00004
low-field coefficient = -0.49992
Zeeman at 100 G: omega_Z = 1.7588e+09 1/s, added singlet rate*tau_phi = 2.32e-04
minimum of the formula at B = 1576 G (B/Bso = 4.789), depth = -1.7184 G0 = -21.19 uS
zero crossing of the formula at B = 33155 G (B/Btr = 1.01)
slope dsigma/dlnB at 50 G = -0.3665 G0
slope dsigma/dlnB at 3000 G = 0.2926 G0
slope for Bso=Bphi, B = 500 to 1000 Bso: 0.979 G0
ALL CHECKS PASSED
```
